**Tunnelling exponent for a two-layer dielectric with the exit point in layer 2**

For Fermi-level electrons the program tests B = 4/(3ħe) · {√(2m₁)/F₁ · [φ₁^(3/2) − (φ₁ − eF₁d₁)^(3/2)] + √(2m₂)/F₂ · (φ₂ − eF₁d₁)^(3/2)}, with ε₁F₁ = ε₂F₂ and transmission of order exp(−B). Here φ, m, ε, d and F are the barrier above the Fermi level, effective mass, permittivity, thickness and field magnitude of each layer. On 98 random stacks it asserts that the exponent and exit point agree with quadrature and root finding on a numerically solved Poisson potential, and that the stated geometry fails just outside the voltage window. For the example stack it also asserts agreement with Airy-function transmission once the interface prefactor is included, and it tests the barrier slopes, the short current formula and the thermal peak energies. At 7 V the output gives B = 66.97, an exit point 7.23 nm from the emitter and a zero-temperature electron tunnelling current density of about 1.0 × 10⁻²² A/cm² with the interface prefactor set to 1. Of the neglected effects that it sizes, two-band dispersion changes the exponent most, by −12.8. Material inputs are rough typical values, and neither conduction through traps nor hole tunnelling from the collector, which can exceed the electron current for these inputs, is modelled.

## Numerical check

```python
"""Tunnelling exponent of a two-layer dielectric, exit point in layer 2.

Result under test, for electrons at the emitter Fermi level (energy 0):
  B = 4/(3 hbar e) * { sqrt(2 m1)/F1 * [phi1^1.5 - (phi1 - e F1 d1)^1.5]
                     + sqrt(2 m2)/F2 * (phi2 - e F1 d1)^1.5 },
  eps1 F1 = eps2 F2 (continuous displacement), transmission ~ exp(-B).
phi: barrier above the Fermi level (eV); m: mass / electron mass;
eps: relative permittivity; d: thickness (nm); F: field size (V/nm).
Layer 1 touches the emitter. Energies are in eV and lengths in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

mp.mp.dps = 50
# hbar^2 / (2 electron mass) in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
# e / eps0 in V nm
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9
K_B = const.k / const.e


# ---------- derived formulas ----------
def layer_fields(eps1, eps2, d1, d2, volt, sheet=0.0):
    """Fields; sheet = trapped electrons per nm^2 at the interface."""
    extra = sheet * E_OVER_EPS0
    f1 = (volt - extra * d2 / eps2) / (d1 + d2 * eps1 / eps2)
    return f1, (eps1 * f1 + extra) / eps2


def exponent_parts(phi1, phi2, m1, m2, d1, f1, f2):
    part1 = 4 / 3 * np.sqrt(m1 / KIN) / f1 * (
        phi1**1.5 - (phi1 - f1 * d1)**1.5)
    part2 = 4 / 3 * np.sqrt(m2 / KIN) / f2 * (phi2 - f1 * d1)**1.5
    return part1, part2


def barrier_slopes(phi1, phi2, m1, m2, d1, f1, f2):
    """Derivatives of B with respect to phi1 and phi2, fields fixed."""
    g1 = 2 * np.sqrt(m1 / KIN) / f1 * (
        np.sqrt(phi1) - np.sqrt(phi1 - f1 * d1))
    g2 = 2 * np.sqrt(m2 / KIN) / f2 * np.sqrt(phi2 - f1 * d1)
    return g1, g2


def upper_voltage(phi1, phi2, eps1, eps2, d1, d2):
    return min(phi1, phi2) * eps1 / d1 * (d1 / eps1 + d2 / eps2)


# ---------- independent road: Poisson solver and quadrature ----------
def poisson(eps1, eps2, d1, d2, volt, sheet=0.0, cells=20):
    x = np.concatenate([np.linspace(0, d1, cells + 1),
                        np.linspace(d1, d1 + d2, cells + 1)[1:]])
    g = np.repeat([eps1, eps2], cells) / np.diff(x)
    matrix = (np.diag(-(g[1:] + g[:-1])) + np.diag(g[1:-1], 1)
              + np.diag(g[1:-1], -1))
    source = np.zeros(2 * cells - 1)
    source[cells - 1] = sheet * E_OVER_EPS0
    source[-1] -= g[-1] * volt
    inner = np.linalg.solve(matrix, source)
    return x, np.concatenate([[0.0], inner, [volt]])


def quadrature_exponent(phi1, phi2, m1, m2, eps1, eps2, d1, d2, volt):
    """Exit point and 2*integral(kappa) from the solved potential."""
    x, pot = poisson(eps1, eps2, d1, d2, volt)

    def u1(s):
        return phi1 - np.interp(s, x, pot)

    def u2(s):
        return phi2 - np.interp(s, x, pot)

    assert u1(d1) > 0 and u2(d1) > 0 and u2(d1 + d2) < 0
    leave = brentq(u2, d1, d1 + d2, xtol=1e-13)
    a = quad(lambda s: np.sqrt(m1 * max(u1(s), 0) / KIN), 0, d1,
             epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    # s = leave - t^2 removes the square-root end point
    b = quad(lambda t: 2 * t * np.sqrt(
        m2 * max(u2(leave - t * t), 0) / KIN), 0, np.sqrt(leave - d1),
        epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    return leave, 2 * (a + b)


rng = np.random.default_rng(7)
tested, worst = 0, 0.0
for trial in range(120):
    p1, p2 = rng.uniform(1, 5, 2)
    w1, w2 = rng.uniform(0.2, 1, 2)
    e1, e2 = rng.uniform(2, 10, 2)
    t1, t2 = rng.uniform(0.5, 5, 2)
    if trial < 10:      # equal layers: a single triangular barrier
        p2, w2, e2 = p1, w1, e1
    v_top = upper_voltage(p1, p2, e1, e2, t1, t2)
    if v_top < 1.05 * p2:
        continue
    v = p2 + rng.uniform(0.05, 0.95) * (v_top - p2)
    f1, f2 = layer_fields(e1, e2, t1, t2, v)
    leave, b_quad = quadrature_exponent(p1, p2, w1, w2, e1, e2, t1, t2, v)
    b_form = sum(exponent_parts(p1, p2, w1, w2, t1, f1, f2))
    worst = max(worst, abs(b_form / b_quad - 1))
    assert abs(leave - t1 - (p2 - f1 * t1) / f2) < 1e-8
    if trial < 10:
        single = 4 / 3 * np.sqrt(w1 / KIN) * p1**1.5 * (t1 + t2) / v
        assert abs(single / b_quad - 1) < 1e-6
    # outside the voltage window the stated geometry must fail
    x, pot = poisson(e1, e2, t1, t2, 0.99 * p2)
    assert p2 - pot[-1] > 0
    x, pot = poisson(e1, e2, t1, t2, 1.01 * v_top)
    assert min(p1, p2) - np.interp(t1, x, pot) < 0
    tested += 1
assert tested >= 40 and worst < 1e-6

# ---------- worked example: rough typical inputs ----------
work_function, affinity1, affinity2 = 5.0, 2.0, 1.0
phi1, phi2 = work_function - affinity1, work_function - affinity2
m1, m2 = 0.4, 0.5
eps1, eps2 = 5.0, 2.8
d1, d2 = 2.0, 10.0
volt = 7.0
emitter_kinetic = 5.0
optical1, optical2 = 3.5, 2.0
gap1, gap2 = 5.0, 8.0
breakdown = 8.0            # MV/cm
trapped = 1e12             # electrons per cm^2
length = d1 + d2

F1, F2 = layer_fields(eps1, eps2, d1, d2, volt)
B1, B2 = exponent_parts(phi1, phi2, m1, m2, d1, F1, F2)
B = B1 + B2
exit_point, B_quad = quadrature_exponent(
    phi1, phi2, m1, m2, eps1, eps2, d1, d2, volt)
assert abs(B / B_quad - 1) < 1e-7

# slopes against differences of the quadrature exponent
g1, g2 = barrier_slopes(phi1, phi2, m1, m2, d1, F1, F2)
h = 1e-3


def shifted(s1, s2):
    return quadrature_exponent(phi1 + s1, phi2 + s2, m1, m2,
                               eps1, eps2, d1, d2, volt)[1]


assert abs((shifted(h, 0) - shifted(-h, 0)) / (2 * h) / g1 - 1) < 1e-4
assert abs((shifted(0, h) - shifted(0, -h)) / (2 * h) / g2 - 1) < 1e-4
slope = g1 + g2
transverse = KIN * (g1 / m1 + g2 / m2)


# ---------- exact transmission with Airy functions ----------
def exact_minus_log(scale, collector):
    """-ln T; scale multiplies hbar. Without a collector, layer 2 is
    continued for ever and carries only an outgoing wave."""
    kin = mp.mpf(KIN) * mp.mpf(scale)**2

    def airy(mass, field, energy):
        q = mp.cbrt(mass * field / kin)
        z = q * energy / field
        return (mp.airyai(z), mp.airybi(z), mp.airyai(z, derivative=1),
                mp.airybi(z, derivative=1), -q / mass)

    def to_left(mass, field, u_right, u_left, psi, chi):
        ai, bi, dai, dbi, g = airy(mass, field, u_right)
        a = mp.pi * (psi * dbi - chi / g * bi)
        b = mp.pi * (chi / g * ai - psi * dai)
        ai, bi, dai, dbi, g = airy(mass, field, u_left)
        return a * ai + b * bi, g * (a * dai + b * dbi)

    u_mid = phi2 - F1 * d1
    if collector:
        k_out = mp.sqrt((emitter_kinetic + volt) / kin)
        psi, chi = to_left(m2, F2, phi2 - volt, u_mid,
                           mp.mpc(1), mp.mpc(0, k_out))
        flux = k_out
    else:
        ai, bi, dai, dbi, g = airy(m2, F2, u_mid)
        psi, chi = bi + 1j * ai, g * (dbi + 1j * dai)
        flux = -g / mp.pi
    psi, chi = to_left(m1, F1, phi1 - F1 * d1, phi1, psi, chi)
    k_in = mp.sqrt(emitter_kinetic / kin)
    incident = (psi + chi / (1j * k_in)) / 2
    return float(-mp.log(flux / (k_in * abs(incident)**2)))


v0, v1 = np.sqrt(emitter_kinetic), np.sqrt(phi1 / m1)
va = np.sqrt((phi1 - F1 * d1) / m1)
vb = np.sqrt((phi2 - F1 * d1) / m2)
prefactor = 4 * v0 * v1 / (v0**2 + v1**2) * 4 * va * vb / (va + vb)**2
remainders = [exact_minus_log(s, False) - B / s + np.log(prefactor)
              for s in (1, 1 / 4, 1 / 16)]
assert abs(remainders[0]) < 0.1
assert abs(remainders[2]) < 0.01
assert abs(remainders[2]) < abs(remainders[0]) / 4
log_open = exact_minus_log(1, False)
log_closed = exact_minus_log(1, True)
collector_factor = np.exp(log_open - log_closed)
v_in, v_out = np.sqrt((volt - phi2) / m2), np.sqrt(emitter_kinetic + volt)
reflect = abs(v_in - v_out) / (v_in + v_out)
limit = (1 + reflect) / (1 - reflect)
# 10 % slack: the envelope uses leading-order waves in layer 2
assert 0.9 / limit < collector_factor < 1.1 * limit


# ---------- current density and temperature ----------
def occupation(energy, temp):
    return 1 / (1 + np.exp(energy / (K_B * temp)))


def current_density(temp):
    """Sum over energy and transverse momentum, in A/cm^2."""
    top = 0.0 if temp == 0 else 2.0
    energy = np.linspace(-1.5, top, 1401)[:, None]
    ksq = np.linspace(0, 15, 601)[None, :]
    b = sum(exponent_parts(phi1 - energy + KIN * ksq / m1,
                           phi2 - energy + KIN * ksq / m2,
                           m1, m2, d1, F1, F2))
    inner = simpson(np.exp(-b), x=ksq[0], axis=1)
    fill = 1.0 if temp == 0 else occupation(energy[:, 0], temp)
    total = simpson(fill * inner, x=energy[:, 0])
    return const.e**2 / const.hbar / (4 * np.pi**2) * total * 1e14


J0 = current_density(0)
J_short = (const.e**2 / const.hbar * 1e14 * np.exp(-B)
           / (4 * np.pi**2 * transverse * slope))
# 5 %: the short form keeps only the linear change of B
assert abs(J_short / J0 - 1) < 0.05
temps = (300.0, 378.0)
heat_factor = [current_density(t) / J0 for t in temps]
fine = np.linspace(-0.5, 1.0, 15001)
B_fine = sum(exponent_parts(phi1 - fine, phi2 - fine, m1, m2, d1, F1, F2))
peaks = []
for t in temps:
    peak = fine[np.argmax(np.log(occupation(fine, t)) - B_fine)]
    ckt = slope * K_B * t
    assert ckt < 1
    assert abs(peak - K_B * t * np.log(ckt / (1 - ckt))) < 0.005
    peaks.append(peak)

# ---------- other neglected effects, on a midpoint grid ----------
points = 240000
x = (np.arange(points) + 0.5) * length / points
first = x < d1
U = np.where(first, phi1 - F1 * x, phi2 - F1 * d1 - F2 * (x - d1))
mass = np.where(first, m1, m2)


def grid_exponent(energy):
    kappa = np.sqrt(mass * np.maximum(energy, 0) / KIN)
    return 2 * np.sum(kappa) * length / points


assert abs(grid_exponent(U) / B - 1) < 1e-5
image_unit = E_OVER_EPS0 / (16 * np.pi)
image = image_unit / np.where(first, optical1, optical2) * (
    1 / x + 1 / (length - x))
B_image = grid_exponent(U - image)
B_twoband = grid_exponent(U * (1 - U / np.where(first, gap1, gap2)))
sheet = trapped * 1e-14
S1, S2 = layer_fields(eps1, eps2, d1, d2, volt, sheet)
xs, pot = poisson(eps1, eps2, d1, d2, volt, sheet)
assert abs((pot[1] - pot[0]) / (xs[1] - xs[0]) - S1) < 1e-9
assert abs((pot[-1] - pot[-2]) / (xs[-1] - xs[-2]) - S2) < 1e-9
B_sheet = sum(exponent_parts(phi1, phi2, m1, m2, d1, S1, S2))
uniform = volt / length
B_uniform = sum(exponent_parts(phi1, phi2, m1, m2, d1, uniform, uniform))


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("rough work function of cobalt", work_function, "eV", ".1f")
print(f"rough affinities, layers 1, 2: {affinity1}, {affinity2} eV")
print(f"barriers, layers 1, 2: {phi1}, {phi2} eV")
print(f"masses, layers 1, 2: {m1}, {m2} electron masses")
print(f"static permittivities, layers 1, 2: {eps1}, {eps2}")
print(f"thicknesses, layers 1, 2: {d1}, {d2} nm")
show("applied voltage", volt, "V", ".1f")
show("lower end of voltage window", phi2, "V", ".2f")
show("upper end of voltage window",
     upper_voltage(phi1, phi2, eps1, eps2, d1, d2), "V", ".2f")
show("D/eps0", eps1 * F1 * 10, "MV/cm")
show("field in layer 1", F1 * 10, "MV/cm")
show("field in layer 2", F2 * 10, "MV/cm")
show("voltage across layer 1", F1 * d1, "V", ".4f")
show("barrier left at end of layer 1", phi1 - F1 * d1, "eV", ".4f")
show("barrier at start of layer 2", phi2 - F1 * d1, "eV", ".4f")
show("exit point from emitter", exit_point, "nm")
show("exponent part, layer 1", B1)
show("exponent part, layer 2", B2)
show("exponent B, closed form", B)
show("exponent B, quadrature", B_quad)
show("exp(-B)", np.exp(-B), "", ".3e")
show("B with uniform field V/(d1+d2)", B_uniform)
for other in (5.0, 9.0):
    fa, fb = layer_fields(eps1, eps2, d1, d2, other)
    show(f"B at {other} V", sum(exponent_parts(
        phi1, phi2, m1, m2, d1, fa, fb)))
print(f"random stacks tested: {tested}")
show("largest relative error on them", worst, "", ".1e")
show("emitter kinetic energy (model)", emitter_kinetic, "eV", ".1f")
show("interface prefactor P", prefactor)
show("exact -ln T, no collector", log_open)
for s, r in zip((1, 4, 16), remainders):
    show(f"-ln T - B + ln P, hbar/{s}", r, "", ".5f")
show("collector changes T by factor", collector_factor)
show("slope g1 = dB/dphi1", g1, "1/eV")
show("slope g2 = dB/dphi2", g2, "1/eV")
show("c = g1 + g2", slope, "1/eV")
show("transverse coefficient a", transverse, "nm^2")
show("current density at 0 K, integral", J0, "A/cm^2", ".3e")
show("current density at 0 K, short form", J_short, "A/cm^2", ".3e")
for t, factor, peak in zip(temps, heat_factor, peaks):
    show(f"c k T at {t:.0f} K", slope * K_B * t)
    show(f"current factor at {t:.0f} K", factor, "", ".2f")
    show(f"peak energy at {t:.0f} K", peak * 1000, "meV", ".1f")
show("temperature where c k T = 1", 1 / (K_B * slope), "K", ".0f")
print(f"rough optical permittivities: {optical1}, {optical2}")
show("change of B, image forces", B_image - B)
print(f"rough band gaps, layers 1, 2: {gap1}, {gap2} eV")
show("change of B, two-band dispersion", B_twoband - B)
show("trapped interface electrons", trapped, "1/cm^2", ".1e")
show("change of B, trapped electrons", B_sheet - B)
show("rough breakdown field, layer 2", breakdown, "MV/cm", ".1f")
show("layer 2 field / breakdown field", F2 * 10 / breakdown)
print("finished without a failed check")
```

It prints:

```
rough work function of cobalt: 5.0 eV
rough affinities, layers 1, 2: 2.0, 1.0 eV
barriers, layers 1, 2: 3.0, 4.0 eV
masses, layers 1, 2: 0.4, 0.5 electron masses
static permittivities, layers 1, 2: 5.0, 2.8
thicknesses, layers 1, 2: 2.0, 10.0 nm
applied voltage: 7.0 V
lower end of voltage window: 4.00 V
upper end of voltage window: 29.79 V
D/eps0: 17.626 MV/cm
field in layer 1: 3.525 MV/cm
field in layer 2: 6.295 MV/cm
voltage across layer 1: 0.7050 V
barrier left at end of layer 1: 2.2950 eV
barrier at start of layer 2: 3.2950 eV
exit point from emitter: 7.234 nm
exponent part, layer 1: 21.073
exponent part, layer 2: 45.893
exponent B, closed form: 66.966
exponent B, quadrature: 66.966
exp(-B): 8.264e-30
B with uniform field V/(d1+d2): 59.589
B at 5.0 V: 91.709
B at 9.0 V: 53.128
random stacks tested: 98
largest relative error on them: 2.8e-14
emitter kinetic energy (model): 5.0 eV
interface prefactor P: 1.957
exact -ln T, no collector: 66.292
-ln T - B + ln P, hbar/1: -0.00237
-ln T - B + ln P, hbar/4: -0.00059
-ln T - B + ln P, hbar/16: -0.00015
collector changes T by factor: 0.737
slope g1 = dB/dphi1: 3.992 1/eV
slope g2 = dB/dphi2: 20.892 1/eV
c = g1 + g2: 24.884 1/eV
transverse coefficient a: 1.972 nm^2
current density at 0 K, integral: 1.028e-22 A/cm^2
current density at 0 K, short form: 1.038e-22 A/cm^2
c k T at 300 K: 0.643
current factor at 300 K: 2.24
peak energy at 300 K: 15.1 meV
c k T at 378 K: 0.811
current factor at 378 K: 4.36
peak energy at 378 K: 46.6 meV
temperature where c k T = 1: 466 K
rough optical permittivities: 3.5, 2.0
change of B, image forces: -2.677
rough band gaps, layers 1, 2: 5.0, 8.0 eV
change of B, two-band dispersion: -12.829
trapped interface electrons: 1.0e+12 1/cm^2
change of B, trapped electrons: 1.015
rough breakdown field, layer 2: 8.0 MV/cm
layer 2 field / breakdown field: 0.787
finished without a failed check
```
